# Strang Splitting for Advection and Adsorption: Smooth Pulses and Smooth Walls: a program that tests the result

```python
"""
Claim under test: Strang splitting (advect tau/2, adsorb tau, advect tau/2),
with both substeps exact, is second order in tau for
    c_t + u c_x = -kappa*g*c*q,      q_t = -kappa*c*q
when the gas pulse and the initial site profile are both smooth.
c: gas density / peak inlet density;  q: free sites / nominal site density
u: flow speed;  kappa: adsorption rate;  g: wall capacity / gas capacity
Sharp wall edges, sharp pulses, Lie splitting and inexact adsorption are
tested as contrasts. The reference is a closed solution of the full equations,
itself checked by finite differences. Advection moves whole grid cells.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import exprel

# Model parameters (SI units)
pressure, temperature, molar_mass = 20.0, 500.0, 0.1
sticking, site_density, gap = 5e-4, 4e18, 4e-3
u, reactor_length, ramp_length = 5.0, 0.8, 0.2
pulse_time = 0.2
end_time = reactor_length / u

peak_density = pressure / (const.k * temperature)
thermal_speed = np.sqrt(8 * const.R * temperature / (np.pi * molar_mass))
kappa = sticking * thermal_speed * peak_density / (4 * site_density)
g = site_density * (2 / gap) / peak_density

# Cell-centred nodes; the pulse initially fills -u*pulse_time < x < 0
FINE = 2048
dx = reactor_length / (2 * FINE)
upstream_cells = int(round(u * pulse_time / dx))
x = (np.arange(-upstream_cells, 2 * FINE) + 0.5) * dx
STEPS = [32, 64, 128, 256]


def smooth_pulse(y):
    """Inlet density and its integral over y = retarded time / pulse time."""
    y = np.clip(y, 0.0, 1.0)
    dose = (3 * y / 8 - np.sin(2 * np.pi * y) / (4 * np.pi)
            + np.sin(4 * np.pi * y) / (32 * np.pi))
    return np.sin(np.pi * y) ** 4, dose


def flat_pulse(y):
    """Rectangular pulse; same dose as the smooth one once all of it has entered."""
    inside = (y > 0) & (y < 1)
    return 0.375 * inside, 0.375 * np.clip(y, 0.0, 1.0)


def smooth_wall(position):
    """Initial site profile and its integral along the flow."""
    y = np.clip(position / ramp_length, 0.0, 1.0)
    sites = 6 * y**5 - 15 * y**4 + 10 * y**3
    length = ramp_length * (y**6 - 3 * y**5 + 2.5 * y**4)
    return sites, length + np.maximum(position - ramp_length, 0.0)


def sharp_wall(position):
    return 1.0 * (position > 0), np.maximum(position, 0.0)


def closed_solution(position, t, pulse, wall, length=None):
    """Full solution; length optionally replaces the integrated site profile."""
    inlet, dose = pulse((t - position / u) / pulse_time)
    sites, wall_length = wall(position)
    if length is not None:
        wall_length = length
    gas_factor = np.exp(kappa * pulse_time * dose)
    wall_factor = np.exp(kappa * g * wall_length / u)
    total = gas_factor + wall_factor - 1
    return inlet * gas_factor / total, sites * wall_factor / total


def adsorb_exact(c, q, dt):
    z = kappa * (c - g * q) * dt
    denominator = 1 + c * kappa * dt * exprel(z)
    return c * np.exp(z) / denominator, q / denominator


def adsorb_euler(c, q, dt):
    uptake = kappa * c * q * dt
    return c - g * uptake, q - uptake


def adsorb_midpoint(c, q, dt):
    c_mid, q_mid = adsorb_euler(c, q, dt / 2)
    uptake = kappa * c_mid * q_mid * dt
    return c - g * uptake, q - uptake


def advect(c, cells):
    moved = np.zeros_like(c)
    moved[cells:] = c[:-cells]
    return moved


def simulate(steps, pulse, wall, adsorb=adsorb_exact, lie=False):
    half = FINE // steps
    tau = end_time / steps
    c = pulse(-x / (u * pulse_time))[0]
    q = wall(x)[0]
    for _ in range(steps):
        c = advect(c, 2 * half if lie else half)
        c, q = adsorb(c, q, tau)
        if not lie:
            c = advect(c, half)
    return c, q


def max_errors(pulse, wall, **options):
    c_ref, q_ref = closed_solution(x, end_time, pulse, wall)
    table = []
    for steps in STEPS:
        c, q = simulate(steps, pulse, wall, **options)
        table.append([np.max(abs(c - c_ref)), np.max(abs(q - q_ref))])
    return np.array(table)


def last_order(errors):
    return np.log2(errors[-2] / errors[-1])


print(f"peak gas density: {peak_density:.4e} m^-3")
print(f"mean thermal speed: {thermal_speed:.2f} m/s")
print(f"adsorption rate kappa: {kappa:.4f} s^-1")
print(f"capacity ratio g: {g:.4f}")
print(f"end time: {end_time:.3f} s")

# Local adsorption formula against numerical integration, both signs of D and D=0
dt_demo = 0.005
for c_start, q_start in [(0.8, 0.5), (0.1, 0.9), (0.5 * g, 0.5)]:
    ode = solve_ivp(lambda t, s: [-kappa * g * s[0] * s[1],
                                  -kappa * s[0] * s[1]],
                    (0, dt_demo), [c_start, q_start], rtol=1e-11, atol=1e-13)
    formula = adsorb_exact(c_start, q_start, dt_demo)
    assert np.allclose(formula, ode.y[:, -1], rtol=0, atol=1e-9)
    print(f"adsorb 5 ms: c,q {c_start:.4f},{q_start:.4f} -> "
          f"{formula[0]:.6f},{formula[1]:.6f}")

# Closed solution against the differential equations, by central differences
rng = np.random.default_rng(4)
xs = rng.uniform(0.01, 0.75, 200)
ts = xs / u + rng.uniform(0.005, 0.19, 200)
ht, hx = 1e-6, 1e-5


def smooth_solution(position, t):
    return closed_solution(position, t, smooth_pulse, smooth_wall)


c0, q0 = smooth_solution(xs, ts)
later, earlier = smooth_solution(xs, ts + ht), smooth_solution(xs, ts - ht)
right, left = smooth_solution(xs + hx, ts), smooth_solution(xs - hx, ts)
gas_residual = ((later[0] - earlier[0]) / (2 * ht)
                + u * (right[0] - left[0]) / (2 * hx) + kappa * g * c0 * q0)
site_residual = (later[1] - earlier[1]) / (2 * ht) + kappa * c0 * q0
pde_residual = max(np.max(abs(gas_residual)), np.max(abs(site_residual)))
assert pde_residual < 1e-5 * kappa
print(f"closed solution, largest PDE residual: {pde_residual:.1e} s^-1")

# Main claim: second order for smooth pulse and smooth wall.
# Here and below, "max err" is the largest error over x at end_time.
strang = max_errors(smooth_pulse, smooth_wall)
for steps, (error_c, error_q) in zip(STEPS, strang):
    print(f"Strang {steps:3d} steps, tau {1e3*end_time/steps:.3f} ms: "
          f"max err c {error_c:.3e}, q {error_q:.3e}")
orders = last_order(strang)
print(f"Strang order: c {orders[0]:.3f}, q {orders[1]:.3f}")
assert np.all(abs(orders - 2) < 0.1)

# Profiles and conservation for the coarsest run
c32, q32 = simulate(32, smooth_pulse, smooth_wall)
c_ref, q_ref = smooth_solution(x, end_time)
for target in (0.2, 0.4, 0.6):
    i = np.argmin(abs(x - target))
    initial_sites = smooth_wall(x[i])[0]
    print(f"x={x[i]:.4f} m: c ref {c_ref[i]:.5f}, Strang32 {c32[i]:.5f}; "
          f"coverage {1-q_ref[i]/initial_sites:.5f}, "
          f"{1-q32[i]/initial_sites:.5f}")
initial_balance = np.sum(smooth_pulse(-x / (u * pulse_time))[0]
                         - g * smooth_wall(x)[0]) * dx
balance_change = np.sum(c32 - g * q32) * dx - initial_balance
assert abs(balance_change) < 1e-11
print(f"change of integral of c-g*q: {balance_change:.1e} m")


# Accumulated residual of the true solution in the midpoint-frozen dynamics
def accumulated_residuals(steps, samples=20):
    tau = end_time / steps
    dt = tau / samples
    parcels = np.linspace(-u * pulse_time, 0, 301)
    places = np.linspace(0, reactor_length, 301)
    sum_c, sum_q = np.zeros(301), np.zeros(301)
    largest_c = largest_q = 0.0
    for k in range(steps * samples):
        t = (k + 0.5) * dt
        middle = (k // samples + 0.5) * tau
        gas, q_true = smooth_solution(parcels + u * t, t)
        q_frozen = smooth_solution(parcels + u * middle, t)[1]
        sum_c += kappa * g * gas * (q_true - q_frozen) * dt
        c_true, sites = smooth_solution(places, t)
        # parcel x-u*middle has moved to x+u*(t-middle) at time t
        c_frozen = smooth_solution(places + u * (t - middle), t)[0]
        sum_q += kappa * sites * (c_true - c_frozen) * dt
        largest_c = max(largest_c, np.max(abs(sum_c)))
        largest_q = max(largest_q, np.max(abs(sum_q)))
    return np.array([largest_c, largest_q])


residuals = np.array([accumulated_residuals(n) for n in (32, 64)])
residual_orders = last_order(residuals)
growth = np.exp(kappa * (1 + g) * end_time)
print(f"residuals, 32 steps: R_C {residuals[0,0]:.3e}, "
      f"R_q {residuals[0,1]:.3e}")
print(f"residuals, 64 steps: R_C {residuals[1,0]:.3e}, "
      f"R_q {residuals[1,1]:.3e}")
print(f"residual orders: {residual_orders[0]:.3f}, {residual_orders[1]:.3f}")
print(f"Gronwall factor: {growth:.1f}; "
      f"bound at 64 steps: {growth*residuals[1].sum():.3f}")
assert np.all(residual_orders > 1.8)
for row in (0, 1):
    assert strang[row].sum() <= growth * residuals[row].sum()

# Lie splitting: first order, explained by a time shift of tau/2
lie_errors = max_errors(smooth_pulse, smooth_wall, lie=True)
lie_orders = last_order(lie_errors)
shifted_errors = []
for steps in STEPS:
    q_lie = simulate(steps, smooth_pulse, smooth_wall, lie=True)[1]
    q_shifted = smooth_solution(x, end_time + end_time / steps / 2)[1]
    shifted_errors.append(np.max(abs(q_lie - q_shifted)))
shifted_order = last_order(shifted_errors)
print(f"Lie 256 steps: max err c {lie_errors[-1,0]:.3e}, "
      f"q {lie_errors[-1,1]:.3e}")
print(f"Lie order: c {lie_orders[0]:.3f}, q {lie_orders[1]:.3f}")
print(f"Lie q against time-shifted reference: err {shifted_errors[-1]:.3e}, "
      f"order {shifted_order:.3f}")
assert np.all(abs(lie_orders - 1) < 0.12)
assert shifted_order > 1.8

# Sharp wall edge: pointwise first order, explained by rounded wall length
edge_errors = max_errors(smooth_pulse, sharp_wall)
edge_orders = last_order(edge_errors)
corrected, uptake_errors = [], []
q_edge_ref = closed_solution(x, end_time, smooth_pulse, sharp_wall)[1]
for steps in STEPS:
    c, q = simulate(steps, smooth_pulse, sharp_wall)
    stride = u * end_time / steps
    gas_length = np.maximum(stride * np.round(x / stride), 0)
    site_length = np.maximum(stride * (np.floor(x / stride) + 0.5), 0)
    c_model = closed_solution(x, end_time, smooth_pulse, sharp_wall,
                              gas_length)[0]
    q_model = closed_solution(x, end_time, smooth_pulse, sharp_wall,
                              site_length)[1]
    corrected.append([np.max(abs(c - c_model)), np.max(abs(q - q_model))])
    uptake_errors.append(abs(np.sum(q - q_edge_ref) * dx))
corrected = np.array(corrected)
corrected_orders = last_order(corrected)
uptake_order = last_order(uptake_errors)
print(f"sharp wall, 256 steps: max err c {edge_errors[-1,0]:.3e}, "
      f"q {edge_errors[-1,1]:.3e}")
print(f"sharp wall order: c {edge_orders[0]:.3f}, q {edge_orders[1]:.3f}")
print(f"rounded-length model, 256 steps: err c {corrected[-1,0]:.3e}, "
      f"q {corrected[-1,1]:.3e}")
print(f"rounded-length model order: c {corrected_orders[0]:.3f}, "
      f"q {corrected_orders[1]:.3f}")
print(f"sharp wall total uptake, 256 steps: err {uptake_errors[-1]:.3e} m, "
      f"order {uptake_order:.3f}")
assert np.all(abs(edge_orders - 1) < 0.12)
assert np.all(corrected_orders > 1.8)
assert uptake_order > 1.8

# Rectangular pulse on a smooth wall
flat_errors = max_errors(flat_pulse, smooth_wall)
flat_orders = last_order(flat_errors)
print(f"rectangular pulse, 256 steps: max err q {flat_errors[-1,1]:.3e}, "
      f"order {flat_orders[1]:.3f}")
assert abs(flat_orders[1] - 1) < 0.12

# Inexact adsorption substeps inside the Strang sequence
euler_errors = max_errors(smooth_pulse, smooth_wall, adsorb=adsorb_euler)
midpoint_errors = max_errors(smooth_pulse, smooth_wall, adsorb=adsorb_midpoint)
euler_orders = last_order(euler_errors)
midpoint_orders = last_order(midpoint_errors)
print(f"Euler adsorption, 256 steps: max err q {euler_errors[-1,1]:.3e}, "
      f"order {euler_orders[1]:.3f}")
print(f"midpoint adsorption, 256 steps: max err q "
      f"{midpoint_errors[-1,1]:.3e}, order {midpoint_orders[1]:.3f}")
assert np.all(abs(euler_orders - 1) < 0.12)
assert np.all(abs(midpoint_orders - 2) < 0.15)

print("PASS")
```

It prints:

```
peak gas density: 2.8972e+21 m^-3
mean thermal speed: 325.37 m/s
adsorption rate kappa: 29.4577 s^-1
capacity ratio g: 0.6903
end time: 0.160 s
adsorb 5 ms: c,q 0.8000,0.5000 -> 0.762505,0.445685
adsorb 5 ms: c,q 0.1000,0.9000 -> 0.091315,0.887419
adsorb 5 ms: c,q 0.3452,0.5000 -> 0.328464,0.475811
closed solution, largest PDE residual: 6.9e-08 s^-1
Strang  32 steps, tau 5.000 ms: max err c 3.358e-04, q 1.831e-04
Strang  64 steps, tau 2.500 ms: max err c 8.399e-05, q 4.603e-05
Strang 128 steps, tau 1.250 ms: max err c 2.100e-05, q 1.148e-05
Strang 256 steps, tau 0.625 ms: max err c 5.251e-06, q 2.872e-06
Strang order: c 2.000, q 2.000
x=0.1999 m: c ref 0.74648, Strang32 0.74636; coverage 0.73876, 0.73871
x=0.3999 m: c ref 0.34494, Strang32 0.34527; coverage 0.17900, 0.17887
x=0.5999 m: c ref 0.01607, Strang32 0.01608; coverage 0.00404, 0.00400
change of integral of c-g*q: 4.2e-17 m
residuals, 32 steps: R_C 1.458e-03, R_q 1.613e-03
residuals, 64 steps: R_C 3.634e-04, R_q 4.035e-04
residual orders: 2.004, 1.999
Gronwall factor: 2883.9; bound at 64 steps: 2.212
Lie 256 steps: max err c 2.425e-03, q 3.512e-03
Lie order: c 0.998, q 0.999
Lie q against time-shifted reference: err 2.861e-06, order 1.995
sharp wall, 256 steps: max err c 2.087e-03, q 1.490e-03
sharp wall order: c 1.049, q 1.047
rounded-length model, 256 steps: err c 5.370e-06, q 1.359e-06
rounded-length model order: c 2.001, q 2.010
sharp wall total uptake, 256 steps: err 7.378e-07 m, order 2.002
rectangular pulse, 256 steps: max err q 1.219e-03, order 1.048
Euler adsorption, 256 steps: max err q 3.124e-03, order 1.009
midpoint adsorption, 256 steps: max err q 2.395e-05, order 2.022
PASS
```
